Half-Integer End Charge of a Half-Filled Chain with Alternating Site Energies

**A case that can be seen through**

Take a row of equally spaced sites. Each carries a fixed core charge +e, and there are two electrons for every two sites. Let the site energies alternate, +Δ, −Δ, +Δ, …, with Δ > 0, and let no electron hop. Both electrons of each pair then sit on the low site, and the site charges, in units of e, are

+1, −1, +1, −1, …

The charge collected from the left end, site by site, is 1, 0, 1, 0, …. It never settles, but its average over one bulk cell does, at 1/2. A distant observer, who cannot resolve single sites, sees a neutral bulk and a charge +e/2 at the end.

When hopping is switched on, electrons spread over both kinds of site and the bulk site charges shrink. One might expect the end charge to shrink with them. It does not.

**Setting and theorem**

Sites j = 1, 2, 3, … have spacing b and energies s_jΔ, with s_j = (−1)^(j−1), so Δ is the energy of the end site. Every bond has the same real hopping t. The Hamiltonian for each spin is

H = tT + ΔS,

(Tψ)_j = ψ_(j−1) + ψ_(j+1), with ψ_0 = 0,

(Sψ)_j = s_jψ_j.

The chain is bulk-truncated: energies and hoppings keep their bulk values up to the last site. Electrons are independent particles, the bulk is free of macroscopic field, and each level below E = 0 holds two electrons. With n_j electrons on site j, its charge is q_j = 1 − n_j in units of e.

Let R(n) = q_1 + … + q_n. This is the charge to the left of any point between sites n and n+1. Since the sites are equally spaced, averaging over a cell of length 2b gives two successive values equal weight. The macroscopic end charge is therefore

Q = lim ½[R(n) + R(n+1)], n → ∞.

**Theorem.** For every finite t and every Δ ≠ 0, Q = ½ sgn Δ. The end charge is +e/2 if the end site is the high one and −e/2 if it is the low one.

**Lemma 1: the gap contains no end state**

*There are no levels with |E| < |Δ|, in the half-infinite chain or in any finite one.*

*Proof.* T connects only sites with opposite s_j, so STS = −T. Multiplying from the right by S, with S² = 1, gives ST = −TS. Hence

H² = t²T² + tΔ(TS + ST) + Δ²S² = t²T² + Δ².

The operator T² is non-negative, so H² ≥ Δ². ∎

The lemma also fixes the filling. In a finite chain of N sites, N even, half the levels lie below zero at t = 0. The gap stays open as t grows, so none crosses zero. Filling the levels below zero then gives N electrons, which is half filling.

**Lemma 2: the site charges**

*With E(k) = √(Δ² + 4t²cos²k) and*

c_j = (Δ/π)∫₀^π cos(2kj)/E(k) dk,

*the site charges are q_j = s_j(c_0 − c_j).*

*Proof.* The projector on the filled levels is P = ½(1 − H/|H|), where |H| = (t²T² + Δ²)^(1/2). Write G = 1/|H|. Two spins give

n_j = 2P_jj = 1 − t(TG)_jj − Δs_jG_jj.

TG is odd in T, so S(TG)S = −TG. The diagonal element of this equation reads s_j²(TG)_jj = −(TG)_jj, and since s_j² = 1 it vanishes. Thus

q_j = 1 − n_j = s_jΔG_jj.

The eigenfunctions of T are √(2/π) sin kj with 0 < k < π. They vanish at j = 0 as required, and their eigenvalues are 2cos k. On them G equals 1/E(k), so

G_jj = (2/π)∫₀^π sin²(kj)/E dk = (1/π)∫₀^π [1 − cos(2kj)]/E dk.

Multiplication by s_jΔ gives the result. ∎

Far from the end c_j tends to zero, and the site charges become ±c_0. The number c_0 measures how ionic the bulk is, and c_j describes the disturbance made by the end.

**Proof of the theorem**

Summing Lemma 2 gives

R(n) = c_0 Σ_(j≤n) s_j − Σ_(j≤n) s_jc_j.

The first sum is 1 for odd n and 0 for even n, so its cell average is ½. In the second, −s_j = (−1)^j. Therefore

Q = c_0/2 + Σ_(j≥1) (−1)^j c_j.  (A)

For Δ ≠ 0 the function Δ/E(k) is smooth, even and of period π. Its Fourier series contains only cosines and converges absolutely:

Δ/E(k) = c_0 + 2Σ_(j≥1) c_j cos 2kj.

At k = π/2 we have E = |Δ| and cos πj = (−1)^j, so

sgn Δ = c_0 + 2Σ_(j≥1) (−1)^j c_j.  (B)

The right side of (B) is twice that of (A). Hence Q = ½ sgn Δ. ∎

For Δ > 0, the bulk charges contribute c_0/2 and the end layers contribute (1 − c_0)/2. Covalency takes charge from the first term, and the layers near the end restore the same amount.

**How covalent, and how far from the end**

From E² = (Δ² + 4t²)(1 − m sin²k), with m = 4t²/(Δ² + 4t²), the bulk site charge is

c_0 = (2/π) Δ K(m)/√(Δ² + 4t²),

K(m) = ∫₀^(π/2) dk/√(1 − m sin²k).

For t ≫ Δ > 0, m approaches 1 and K(m) ≈ ln[4/√(1 − m)]. Here √(1 − m) ≈ Δ/2t, so

c_0 ≈ (Δ/πt) ln(8t/Δ),

which vanishes in the covalent limit.

To find the range of the end layers, take Δ > 0, t > 0 and set k = π/2 + u. Then cos 2kj = (−1)^j cos 2ju, and E² = Δ² + 4t²sin²u. Since E is even in u,

(−1)^j c_j = (Δ/π)∫ e^(2iju)/E du, −π/2 < u < π/2.

Move the path into the upper half-plane. The two vertical sides cancel because the integrand has period π. What remains runs around the cut u = iη, on which E² = Δ² − 4t²sinh²η is negative. The cut starts at η = κ, where

sinh κ = Δ/2t.

With W = √(4t²sinh²η − Δ²), E equals +iW on the right of the cut and −iW on the left. The path goes down the left side and up the right, and the two contributions are equal:

(−1)^j c_j = (2Δ/π)∫_κ^∞ e^(−2jη)/W dη, j ≥ 1.

The integrand is positive, so every site near a high-energy end is more positive than its bulk counterpart. Near η = κ, W is proportional to √(η − κ), which gives a decay as j^(−1/2)e^(−2κj) at large j. The decay length is 1/(2κ) sites, close to t/Δ when t ≫ Δ.

Diagonalization shows both trends in numbers. With Δ held fixed, raising t/Δ from 0.1 to 30 lowers the bulk site charge from 0.990 e to 0.058 e and stretches the decay length from 0.22 to 30 sites. In chains of 1200 sites the end charge stays at 0.500000 e throughout. The chain must be long compared with the decay length. At Δ = 0 that length is infinite, the chain is a metal, and a half-filled chain has q_j = 0 on every site and no end charge.

**A second proof, by counting**

Let a chain have 2M + 1 sites and begin and end on high-energy sites. At t = 0, M levels lie at −Δ and M + 1 at +Δ. By Lemma 1 none crosses zero as t is raised. The filled levels hold 2M electrons against 2M + 1 cores, so the net charge is +e. The two ends are mirror images, and each has +e/2 once the chain is long enough to separate them. This odd chain has one electron fewer than half filling; an added electron would enter a level at or above +Δ.

A long chain with an even number of sites is neutral, so its two unlike ends carry +e/2 and −e/2.

**What happens at a modified end**

*Change energies and hoppings on finitely many sites near one end. Q keeps its value until a level crosses the Fermi level, and then changes by 2e if both spins are filled or emptied.*

*Proof.* Use a long finite chain. While a gap remains at the Fermi level, the filled-state projector responds to a local change only locally, with exponentially small tails. The middle and the far end keep their charges. The number of filled levels is an integer and cannot change without a crossing, so the total charge is fixed, and with it the charge of the modified end. A level at this end that sinks through E = 0 brings in two electrons and lowers Q by 2. ∎

The crossing can be located. Add a potential V to a high-energy end site (Δ > 0). Let g be the E = 0 Green function on the first site of an unmodified chain that starts high, and h that of a chain that starts low. Removing the first site of one leaves the other, so

g = 1/(−Δ − t²h), h = 1/(Δ − t²g).

Clearing denominators gives −Δg − t²gh = 1 and Δh − t²gh = 1. Their difference gives h = −g, and then t²g² − Δg − 1 = 0. The root that tends to −1/Δ as t → 0 is

g = [Δ − √(Δ² + 4t²)]/(2t²).

With V present the Green function becomes g/(1 − Vg), which has a pole when V = 1/g:

V_c = −½[Δ + √(Δ² + 4t²)].

Beyond this value the end charge is −3e/2. Thus the magnitude e/2 is assured for the bulk-truncated end, and for a modified end only until a level crosses. With sites and cores unchanged, a modified closed-shell end has the charge of the unmodified end, +e/2 for a high-energy end and −e/2 for a low-energy one, plus a multiple of 2e.

**Where the theorem does not apply**

*Other core charges.* Let the high and low sites have cores Z and 2 − Z. The electrons are unchanged, and the site charges gain an alternating part ±(Z − 1), whose running sum has the cell average (Z − 1)/2. A high-energy end then carries Ze/2. The value e/2 requires Z = 1.

*Alternating bonds.* The bulk then loses its mirror symmetry about each site. For Δ = 7 eV, bonds of 4.4 and 3.6 eV give 0.477 e if the stronger comes first, and 0.523 e if the weaker does.

*Mott insulators.* Let two electrons on one site repel with energy U, and set the chemical potential at U/2. At t = 0 a high site costs Δ − U/2 to occupy once, so it stays empty if U < 2Δ. A low site has energy −2Δ when doubly filled and −Δ − U/2 when singly filled, so it is doubly filled under the same condition. For U > 2Δ, still at t = 0, every site holds one electron, and the site charges vanish. Exact diagonalization of five sites with Δ = 7 eV and t = 4 eV shows both regimes: the net charge is +e at U = 7 eV and zero at U = 60 eV. Hopping moves the change away from U = 2Δ = 14 eV, in this chain to between 15 and 18 eV, and leaves nonzero site charges, about 0.01 e at U = 60 eV. The theorem, which assumes independent electrons, describes a band insulator and not a Mott insulator.

**Worked example: the (111) faces of LiF**

Along [111], LiF consists of equally spaced planes of Li and F. Keep the Li 2s orbital and the F 2p orbital along the normal, and treat the other F electrons as part of the core. Both cores are then +e. At each in-plane wavevector the couplings of a plane to its two neighbours have equal magnitude, and their phases can be absorbed into the orbitals. The result is a uniform chain for each in-plane wavevector, with one chain end per surface cell. Its hopping is t|1 + e^(iφ₁) + e^(iφ₂)|/3, where φ₁ and φ₂ are the Bloch phases along the two surface lattice vectors. It equals t at normal wavevector and vanishes at the corners of the surface zone. The theorem gives e/2 for every such chain, and hence for their average.

The model inputs are set by hand, at about the size found in LiF: a lattice constant a = 0.403 nm, a gap 2Δ = 14 eV and t = 4 eV at normal wavevector. The valence band width is

√(7² + 4·4²) − 7 = 3.63 eV.

The numbers in this paragraph are for the chain at normal wavevector, the most covalent one and the one with the longest decay length; averaging c_0 over the surface zone gives a bulk plane charge of ±0.92 e in this single-p model. At normal wavevector the bulk charge is ±0.803 e. From the Li face inward the site charges are +0.886, −0.790, +0.805, −0.802 e, …. The bulk term of the end charge is 0.803/2 = 0.401 e, the end layers add 0.099 e, and the sum is 0.500 e. The planes are a/(2√3) = 0.116 nm apart and the decay length is 0.074 nm, so the correction lies almost wholly in the first two planes.

The surface cell has area (√3/4)a² = 0.0703 nm², which gives

σ = 0.5 × 1.602×10⁻¹⁹ C / 0.0703×10⁻¹⁸ m² = 1.14 C/m² = 114 µC/cm².

Two tests address the simplifications. A slab of 30 Li–F bilayers with all three F 2p orbitals, averaged over 6 × 6 in-plane wavevectors, has a bulk layer charge of ±0.786 e and a Li-face charge of 0.500000 e per cell. In the single chain, F–F hopping of 0.3 eV, an end level raised by 2 eV and an end bond strengthened by a factor 1.2, applied together, also leave 0.500000 e. For this chain the critical end potential is V_c = −8.8 eV: at −8.3 eV the charge is still +e/2, and at −9.3 eV it is −3e/2. On a face V_c depends on the in-plane wavevector. In the single-p model it runs from −8.8 eV at normal wavevector to −Δ = −7.0 eV where the hopping vanishes, and with three p orbitals from −8.8 eV to −Δ − t²/Δ = −9.3 eV. Inside such a range the surface band is partly filled, and the charge per cell lies between +e/2 and −3e/2. Steps of 2e per cell hold only between faces that keep the periodicity of the surface cell and have no partly filled surface band. If the modification enlarges the cell, the step is 2e per enlarged cell: with three p orbitals, a potential of −13 eV on every second row of outer Li leaves a gap and gives −e/2 per original cell.

**The model beside a real crystal face**

The gap, lattice constant and band width are of the size found in LiF. The agreement in band width does not validate t: the model draws its whole width from Li 2s–F 2p mixing, whereas in LiF most of the F 2p width remains when the Li 2s orbital is left out. The site charges of the model are therefore not a measure of the ionicity of LiF. The end charge does not depend on t. The assumption that a real face breaks is that of a bare truncated end beside a field-free bulk. In a slab with opposite bare faces, σ produces a field σ/(ε₀ε). With rough permittivities this is about 700 MV/cm if only electrons respond (ε = 1.9) and about 140 MV/cm if the ions also relax (ε = 9). The potential drop would equal the gap after about 0.2 nm or 1 nm. Linear response cannot be trusted at such fields, so these distances are only estimates, and they suggest a limit of about one to four bilayers. But the potential drop grows with thickness, so bare insulating faces cannot persist on a thick slab. The charge must be compensated, for instance by removing half of the outermost Li as Li⁺ ions, which takes away e/2 per cell. The model fixes the amount of compensation and does not say how a real face supplies it.

For a rough breakdown field of 10 MV/cm and ε = 9, the uncompensated remainder must stay below ε₀εE = 8 µC/cm², or 7 % of σ. At that field the potential changes by one gap over 14 nm, about 120 plane spacings, which is the distance an electron would have to tunnel between the bands. The breakdown figure is only an upper bound. For a slab of thickness d above 14 nm, keeping the potential drop below the gap is the stricter condition, ε₀ε·2Δ/(ed), which is 0.11 µC/cm² at d = 1 µm and falls as 1/d. Thermal excitation is negligible: at 300 K the factor exp(−Δ/k_BT), with Δ half the gap, is about 10⁻¹¹⁸. The main values used here are collected in the numerical output below.

Computed values

```
inputs: D = 7.0 eV, t = 4.0 eV, gap 2D = 14.0 eV
inputs: lattice constant 0.403 nm, T = 300 K
inputs: permittivity 1.9 (electrons), 9.0 (static)
input: rough breakdown field 10 MV/cm
valence band width = 3.63 eV
bulk site charge = +/-0.8027 e
charges of sites 1-6 (e): +0.8858 -0.7899 +0.8049 -0.8023 +0.8028 -0.8027
running sums 1-6 (e): +0.8858 +0.0959 +0.9009 +0.0985 +0.9013 +0.0986
bulk term of end charge = 0.4014 e
end-layer term = 0.0986 e
end charge: high-energy end +0.500000 e, other end -0.500000 e
t/D =  0.1: site charge 0.9902 e, end charge 0.500000 e, decay 0.22 sites
t/D =  1.0: site charge 0.6426 e, end charge 0.500000 e, decay 1.04 sites
t/D = 10.0: site charge 0.1394 e, end charge 0.500000 e, decay 10.00 sites
t/D = 30.0: site charge 0.0581 e, end charge 0.500000 e, decay 30.00 sites
metal, D = 0: |end charge| = 0.0000 e
odd chain of 401 sites, high-energy ends: net charge +1 e
first bond 4.4 eV, next 3.6 eV: end charge 0.4766 e
first bond 3.6 eV, next 4.4 eV: end charge 0.5234 e
end level +2.0 eV, end bond x1.2, F-F hopping 0.3 eV: 0.500000 e
end-site potential -8.315 eV: end charge +0.5000 e
end-site potential -9.315 eV: end charge -1.5000 e
critical end-site potential = -8.815 eV
five sites, U = 7 eV: net charge +1 e, per end +0.5 e
five sites, U = 60 eV: net charge +0 e, per end +0.0 e
three-p slab, 6x6 wavevectors: bulk layer charge +/-0.7858 e
three-p slab: Li-face charge = 0.500000 e per surface cell
surface cell area = 0.0703 nm2, Li-F plane spacing = 0.1163 nm
decay length of end correction = 0.0736 nm
surface charge density = 113.9 uC/cm2
uncompensated slab, electrons only: field 677 MV/cm, drop = gap at 0.21 nm
uncompensated slab, static: field 143 MV/cm, drop = gap at 0.98 nm
mismatch allowed by breakdown = 8.0 uC/cm2 (7.0 % of the surface charge)
Zener distance at breakdown field = 14.0 nm
log10 of thermal factor exp(-gap/2kT) = -118
```
